# Laser bandwidth and chromatic focus blur in a three-beam grating image: a numerical check

```python
"""
Result under test: a grating image made by orders 0, +1, -1 under on-axis light,
averaged over a Gaussian laser spectrum by a lens with axial colour, is
  I(x) = a0^2 + 2 a1^2 + 4 a0 a1 D cos(beta z0) cos(K x) + 2 a1^2 cos(2 K x),
  D = exp(-beta^2 sigma_z^2 / 2).
a0, a1: order amplitudes; K = 2 pi / pitch; k = 2 pi / wavelength;
beta = k - sqrt(k^2 - K^2); z0: mean defocus; sigma_z = axial colour * sigma_lambda.
The reference image is built from a sampled mask, an aperture filter, propagation
of every wavelength with its own axial wavenumbers, and a sum of intensities.
Lengths are in nm, wavelength offsets in pm.
"""
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erfinv

WAVELENGTH = 193.0
NA = 0.93
PITCH = 260.0
E95 = 0.35
AXIAL_COLOUR = 300.0
THRESHOLD = 0.30
K = 2 * np.pi / PITCH

# Diffraction orders of the sampled binary mask: clear for |x| < pitch/4
n_mask = 4000
x_mask = ((np.arange(n_mask) + 0.5) / n_mask - 0.5) * PITCH
mask = (np.abs(x_mask) < PITCH / 4).astype(float)
ORDER_AMP = {m: np.mean(mask * np.exp(-1j * m * K * x_mask))
             for m in range(-3, 4)}


def spectrum(sigma):
    """Wavelength offsets in pm and normalized Gaussian weights."""
    if sigma == 0:
        return np.array([0.0]), np.array([1.0])
    offset = np.linspace(-8 * sigma, 8 * sigma, 401)
    weight = np.exp(-offset**2 / (2 * sigma**2))
    return offset, weight / weight.sum()


def image(x, sigma, z0=0.0, tilt=(0.0, 0.0), phase_slope=None):
    """Averaged image; tilt in units of NA, phase_slope(m) in rad/pm."""
    x = np.atleast_1d(x)
    offset, weight = spectrum(sigma)
    k = 2 * np.pi / (WAVELENGTH + 1e-3 * offset)
    z = z0 + AXIAL_COLOUR * offset
    field = np.zeros((len(offset), len(x)), complex)
    for m, amplitude in ORDER_AMP.items():
        qx = k * NA * tilt[0] + m * K
        qy = k * NA * tilt[1]
        q2 = qx**2 + qy**2
        passed = q2 <= (k * NA)**2
        phase = np.sqrt(np.where(passed, k**2 - q2, 0.0)) * z
        if phase_slope is not None:
            phase = phase + phase_slope(m) * offset
        field += np.outer(passed * amplitude * np.exp(1j * phase),
                          np.exp(1j * m * K * x))
    return weight @ np.abs(field)**2


X_GRID = np.arange(32) * PITCH / 32


def harmonics(sigma, **options):
    """Mean, cos(Kx) and cos(2Kx) coefficients of the averaged image."""
    intensity = image(X_GRID, sigma, **options)
    return np.array([intensity.mean(),
                     2 * np.mean(intensity * np.cos(K * X_GRID)),
                     2 * np.mean(intensity * np.cos(2 * K * X_GRID))])


# Derived quantities
a0, a1 = 0.5, 1 / np.pi
k0 = 2 * np.pi / WAVELENGTH
beta = k0 - np.sqrt(k0**2 - K**2)
e95_per_sigma = 2 * np.sqrt(2) * erfinv(0.95)
sigma_l = E95 / e95_per_sigma
sigma_z = AXIAL_COLOUR * sigma_l
damping = np.exp(-(beta * sigma_z)**2 / 2)
z_null = np.pi / (2 * beta)
assert WAVELENGTH / NA < PITCH < 2 * WAVELENGTH / NA

# Main result over bandwidth and focus. Tolerance 1e-4 covers the wavelength
# dependence of beta, which the formula drops and the reference image keeps.
sharp = harmonics(0.0)
for factor in (0.5, 1, 3, 6, 10):
    for z0 in (0.0, 80.0, z_null, 250.0):
        got = harmonics(factor * sigma_l, z0=z0)
        d = np.exp(-(beta * factor * sigma_z)**2 / 2)
        want = [a0**2 + 2 * a1**2, 4 * a0 * a1 * d * np.cos(beta * z0), 2 * a1**2]
        assert np.allclose(got, want, rtol=0, atol=1e-4)
        assert abs(got[2] - sharp[2]) < 1e-12
        assert abs(got[0] - sharp[0]) < 1e-12

# Tilted light: the +1 and -1 orders have different axial wavenumbers
tilt_x = 0.1
kap_p = np.sqrt(k0**2 - (k0 * NA * tilt_x + K)**2)
kap_m = np.sqrt(k0**2 - (k0 * NA * tilt_x - K)**2)
tilt_wide = harmonics(3 * sigma_l, tilt=(tilt_x, 0.0))[2] / sharp[2]
tilt_rule = np.exp(-((kap_p - kap_m) * 3 * sigma_z)**2 / 2)
assert abs(tilt_wide - tilt_rule) < 1e-4 and tilt_wide < 0.95
tilt_example = harmonics(sigma_l, tilt=(tilt_x, 0.0))[2] / sharp[2]

# Even chromatic pupil phase: changes the fundamental, spares the second harmonic
even_slope = 2.0
even = harmonics(3 * sigma_l, phase_slope=lambda m: even_slope * (abs(m) == 1))
even_rule = np.exp(-((beta * AXIAL_COLOUR - even_slope) * 3 * sigma_l)**2 / 2)
assert abs(even[1] / sharp[1] - even_rule) < 1e-4
assert abs(even[2] - sharp[2]) < 1e-12

# Lateral colour: an odd phase, which damps the second harmonic
lateral = 100.0
odd = harmonics(sigma_l, phase_slope=lambda m: -m * K * lateral)
odd_rule = np.exp(-(2 * K * lateral * sigma_l)**2 / 2)
assert abs(odd[2] / sharp[2] - odd_rule) < 1e-6 and odd_rule < 0.95
lateral_one_percent = np.sqrt(-2 * np.log(0.99)) / (2 * K * sigma_l)

# Fixed intensity at x = pitch/4, and the normalized image log slope there
quarter = PITCH / 4
for factor, z0 in ((0, 0.0), (1, 80.0), (6, 200.0)):
    assert abs(image(quarter, factor * sigma_l, z0=z0)[0] - a0**2) < 1e-6


def nils(sigma):
    step = 0.01
    left, mid, right = image([quarter - step, quarter, quarter + step], sigma)
    return PITCH / 2 * abs(right - left) / (2 * step) / mid


nils_sharp, nils_laser = nils(0.0), nils(sigma_l)
assert abs(nils_sharp - 4 * np.pi * a1 / a0) < 1e-4
assert abs(nils_laser - 4 * np.pi * a1 * damping / a0) < 1e-4


# Filling of the dark minimum
def dark_minimum(sigma, z0=0.0):
    return minimize_scalar(lambda x: image(x, sigma, z0=z0)[0],
                           bounds=(PITCH / 4, PITCH / 2), method="bounded",
                           options={"xatol": 1e-7}).fun


dark_sharp, dark_laser = dark_minimum(0.0), dark_minimum(sigma_l)
assert abs(dark_sharp) < 1e-6
assert abs(dark_laser - a0**2 * (1 - damping**2)) < 1e-5
f_80 = damping * np.cos(beta * 80.0)
assert abs(dark_minimum(sigma_l, 80.0) - a0**2 * (1 - f_80**2)) < 1e-5


# Printed bright width at a fixed threshold
def width_numeric(sigma, z0=0.0):
    return 2 * brentq(lambda x: image(x, sigma, z0=z0)[0] - THRESHOLD,
                      0.0, PITCH / 4, xtol=1e-10)


def width_formula(f):
    root = np.sqrt((a0 * f)**2 + THRESHOLD - a0**2)
    assert (-a0 * f - root) / (2 * a1) < -1
    return PITCH / np.pi * np.arccos((-a0 * f + root) / (2 * a1))


width_sharp, width_laser = width_numeric(0.0), width_numeric(sigma_l)
assert abs(width_sharp - width_formula(1.0)) < 1e-3
assert abs(width_laser - width_formula(damping)) < 1e-3
assert abs(width_numeric(sigma_l, 80.0) - width_formula(f_80)) < 1e-3

# Lorentzian spectrum with the same E95
gamma = (E95 / 2) / np.tan(0.95 * np.pi / 2)
lorentz = quad(lambda u: 2 / np.pi / (1 + u**2), 0, np.inf, weight="cos",
               wvar=beta * AXIAL_COLOUR * gamma)[0]
assert abs(lorentz - np.exp(-beta * AXIAL_COLOUR * gamma)) < 1e-5

# Finite source: uniform disc of radius 0.1 NA
SOURCE = 0.1
axis = np.linspace(-SOURCE, SOURCE, 13)
points = [(u, v) for u in axis for v in axis if u * u + v * v <= SOURCE**2 + 1e-12]


def source_average(sigma, z0=0.0):
    return np.mean([harmonics(sigma, z0=z0, tilt=pt) for pt in points], axis=0)


disc_sharp = source_average(0.0)
disc_laser = source_average(sigma_l)
disc_defocus = source_average(0.0, 80.0)

# Error from holding beta at its central-wavelength value
laser_80 = harmonics(sigma_l, z0=80.0)
a1_mask = ORDER_AMP[1].real
beta_error = abs(laser_80[1] - 4 * a0 * a1_mask * f_80)

# Polarisation in air: overlaps of unit field vectors for TM light
sin_t = WAVELENGTH / PITCH
cos_t = np.sqrt(1 - sin_t**2)
tm = {m: np.array([cos_t if m else 1.0, 0.0, -m * sin_t]) for m in (-1, 0, 1)}
unpol_1 = (1 + tm[0] @ tm[1]) / 2
unpol_2 = (1 + tm[1] @ tm[-1]) / 2

# Radiometric factor on a1 for a 4x reduction lens, for the image in air
radiometric = np.sqrt(np.sqrt(1 - (sin_t / 4)**2) / cos_t)

# Phase slip through the resist, and standing wave from a weak reflection
RESIST_INDEX, RESIST_NM, REFLECTANCE = 1.7, 100.0, 0.001
beta_resist = RESIST_INDEX * k0 - np.sqrt((RESIST_INDEX * k0)**2 - K**2)
resist_edge = np.cos(beta_resist * RESIST_NM / 2)
swing = 2 * np.sqrt(REFLECTANCE)

print(f"wavelength {WAVELENGTH:.1f} nm, NA {NA:.2f}, pitch {PITCH:.1f} nm")
print(f"three-beam pitch range: {WAVELENGTH/NA:.1f} to {2*WAVELENGTH/NA:.1f} nm")
print(f"E95 bandwidth {E95:.2f} pm, axial colour {AXIAL_COLOUR:.0f} nm/pm")
print(f"E95 / sigma_lambda for a Gaussian: {e95_per_sigma:.4f}")
print(f"sigma_lambda: {sigma_l:.5f} pm")
print(f"sigma_z: {sigma_z:.3f} nm")
print(f"K: {K:.6f} rad/nm, k: {k0:.6f} rad/nm")
print(f"sin(theta): {sin_t:.4f}, cos(theta): {cos_t:.4f}")
print(f"beta: {beta:.6f} rad/nm")
print(f"beta*sigma_z: {beta*sigma_z:.4f} rad")
print(f"damping D: {damping:.5f}")
print(f"order amplitudes from mask: a0 {ORDER_AMP[0].real:.5f}, a1 {a1_mask:.5f}")
print("harmonics: mean, fundamental, second (clear-field intensity = 1)")
print("  zero bandwidth: " + ", ".join(f"{v:.5f}" for v in sharp))
print("  with laser:     " + ", ".join(f"{v:.5f}" for v in harmonics(sigma_l)))
print("bandwidth scan at z0 = 0: E95 (pm), sigma_z (nm), fundamental, second")
for factor in (1, 2, 4, 10):
    h = harmonics(factor * sigma_l)
    print(f"  {factor*E95:.2f}, {factor*sigma_z:.1f}, {h[1]:.5f}, {h[2]:.5f}")
print("focus scan with laser: z0 (nm), fundamental, second")
for z0 in (0.0, 80.0, z_null):
    h = harmonics(sigma_l, z0=z0)
    print(f"  {z0:.1f}, {abs(h[1]) if abs(h[1]) < 5e-6 else h[1]:.5f}, {h[2]:.5f}")
print(f"intensity at pitch/4 with laser: {image(quarter, sigma_l)[0]:.5f}")
print(f"NILS: zero bandwidth {nils_sharp:.4f}, with laser {nils_laser:.4f}")
print(f"dark minimum: zero bandwidth {abs(dark_sharp):.5f}, laser {dark_laser:.5f}")
print(f"threshold: {THRESHOLD:.2f} of clear field")
print(f"bright width: zero bandwidth {width_sharp:.3f} nm, laser {width_laser:.3f} nm")
print(f"width change from bandwidth: {width_laser-width_sharp:.3f} nm")
print("conditions and neglected effects:")
print(f"  tilt {tilt_x:.1f} NA: second-harmonic factor {tilt_example:.5f}")
print(f"  same tilt, 3x bandwidth: image {tilt_wide:.5f}, pair rule {tilt_rule:.5f}")
print(f"  source radius {SOURCE:.1f} NA, bandwidth factors at z0 = 0:")
print(f"    fundamental {disc_laser[1]/disc_sharp[1]:.5f}, "
      f"second {disc_laser[2]/disc_sharp[2]:.5f}")
print(f"  same source, 80 nm defocus, no bandwidth: second "
      f"{disc_defocus[2]/disc_sharp[2]:.5f}")
print(f"  lateral colour for 1% second-harmonic loss: {lateral_one_percent:.1f} nm/pm")
print(f"  Lorentzian of equal E95: half width {gamma:.5f} pm, factor {lorentz:.5f}")
print(f"  error from fixed beta, z0 = 80 nm: {beta_error:.1e} of clear field")
print(f"  unpolarised light in air: fundamental x {unpol_1:.3f}, second x {unpol_2:.3f}")
print(f"  radiometric factor on a1 in air (4x lens): {radiometric:.3f}")
print(f"  resist index {RESIST_INDEX:.1f}, thickness {RESIST_NM:.0f} nm, focus mid-depth:")
print(f"    phase-slip factor on fundamental at top and bottom {resist_edge:.4f}")
print(f"  substrate reflectance {100*REFLECTANCE:.1f}%: standing wave +/- {100*swing:.1f}%")
print("finished without a failed check")
```

Running it gives:

```
wavelength 193.0 nm, NA 0.93, pitch 260.0 nm
three-beam pitch range: 207.5 to 415.1 nm
E95 bandwidth 0.35 pm, axial colour 300 nm/pm
E95 / sigma_lambda for a Gaussian: 3.9199
sigma_lambda: 0.08929 pm
sigma_z: 26.786 nm
K: 0.024166 rad/nm, k: 0.032555 rad/nm
sin(theta): 0.7423, cos(theta): 0.6701
beta: 0.010741 rad/nm
beta*sigma_z: 0.2877 rad
damping D: 0.95945
order amplitudes from mask: a0 0.50000, a1 0.31831
harmonics: mean, fundamental, second (clear-field intensity = 1)
  zero bandwidth: 0.45264, 0.63662, 0.20264
  with laser:     0.45264, 0.61081, 0.20264
bandwidth scan at z0 = 0: E95 (pm), sigma_z (nm), fundamental, second
  0.35, 26.8, 0.61081, 0.20264
  0.70, 53.6, 0.53948, 0.20264
  1.40, 107.1, 0.32829, 0.20264
  3.50, 267.9, 0.01015, 0.20264
focus scan with laser: z0 (nm), fundamental, second
  0.0, 0.61081, 0.20264
  80.0, 0.39883, 0.20264
  146.2, 0.00000, 0.20264
intensity at pitch/4 with laser: 0.25000
NILS: zero bandwidth 8.0000, with laser 7.6756
dark minimum: zero bandwidth 0.00000, laser 0.01986
threshold: 0.30 of clear field
bright width: zero bandwidth 123.790 nm, laser 123.552 nm
width change from bandwidth: -0.239 nm
conditions and neglected effects:
  tilt 0.1 NA: second-harmonic factor 0.98326
  same tilt, 3x bandwidth: image 0.85901, pair rule 0.85901
  source radius 0.1 NA, bandwidth factors at z0 = 0:
    fundamental 0.95779, second 0.99587
  same source, 80 nm defocus, no bandwidth: second 0.96349
  lateral colour for 1% second-harmonic loss: 32.9 nm/pm
  Lorentzian of equal E95: half width 0.01377 pm, factor 0.95659
  error from fixed beta, z0 = 80 nm: 1.5e-07 of clear field
  unpolarised light in air: fundamental x 0.835, second x 0.449
  radiometric factor on a1 in air (4x lens): 1.211
  resist index 1.7, thickness 100 nm, focus mid-depth:
    phase-slip factor on fundamental at top and bottom 0.9617
  substrate reflectance 0.1%: standing wave +/- 6.3%
finished without a failed check
```
